Notes: hop rate and lifetime of excitons from their trapping at Cu in (CH3)4NMnCl3

The problem

I have the emission of a Cu-doped (CH3)4NMnCl3 crystal after a short light pulse, and I want two parameters of the exciton: its hop rate Γ and its intrinsic decay rate k₀. The readings are made for this exercise and rounded as data are. P is the emission of untrapped excitons divided by its value at delay zero, and that normalisation is taken as free of error.

delay t₁ = 20 µs: P₁ = 0.120, standard error 2 %
delay t₂ = 80 µs: P₂ = 0.0166, standard error 2 %
delay t₃ = 320 µs: P₃ = 0.00039, standard error 5 %
fraction of chain sites holding Cu: c = 0.050 %, standard error 0.002 % of the sites

The errors of P are relative, and all four errors are independent. I use the first and third delays for the inference and keep the second as a check.

The model

My premises are these. An exciton moves along one chain of sites with spacing b and jumps to each of its two neighbours at rate Γ. Cu sits at random on the chain, does not move, and captures an exciton on first contact for good. The pulse creates excitons uniformly and so sparsely that they do not meet. An untrapped exciton also decays at rate k₀ wherever it is, so

P(t) = exp(−k₀t) S(t),

where S is the survival probability against trapping alone.

A gap of N spacings between two Cu sites has N − 1 free sites, and its slowest trapping rate is 2Γ[1 − cos(π/N)]. For large N this tends to π²Γ/N². That is π²D/L² with L = Nb and D = Γb², the diffusion coefficient in the convention ⟨x²⟩ = 2Dt. From here on I treat the chain as continuous, with Poisson-distributed traps of density ρ = c/b.

What the tail should look like

First the argument in d dimensions, with traps of density ρ and, for d ≥ 2, a fixed finite radius. A late survivor needs a void. A ball of radius R is free of trap centres with probability exp(−ρωR^d), where ω is the volume of the unit ball. A walker stays inside for time t with a probability that falls as exp(−μDt/R²), where μ is the lowest eigenvalue of −∇² in the unit ball with absorbing surface. To leading order at late times the cost of this strategy is

E(R) = ρωR^d + μDt/R².

Setting dE/dR = 0 gives R^(d+2) = 2μDt/(dρω), and then

E_min = [(d+2)/2] (ρω)^(2/(d+2)) (2μDt/d)^(d/(d+2)).

The void argument alone bounds −ln S from above. The Donsker-Varadhan theorem makes E_min the leading term of −ln S at large t. In one dimension ω = 2 and μ = π²/4, so

−ln S → (3/2) a, with a = (2π²ρ²Dt)^(1/3).

The best gap has length L = 2R = a/ρ, which is a times the mean gap 1/ρ.

The whole curve in one dimension

Two delays may not lie deep in the tail, so I also want S at every time. For a uniform start in a gap of length L with absorbing ends, the sine modes give the survival probability

(8/π²) Σ n⁻² exp(−n²π²Dt/L²), summed over n = 1, 3, 5, ...

A random point of the line lies in a gap of length L with probability density ρ²L exp(−ρL). With x = ρL and τ = ρ²Dt, averaging gives

S(τ) = (8/π²) Σ n⁻² ∫₀^∞ x exp(−x − n²π²τ/x²) dx.

So S depends on one combination:

τ = qt, with q = ρ²D = c²Γ.

The spacing b has dropped out. The emission can yield q and k₀ but cannot separate c from Γ, which is why the Cu analysis is among the data.

For large τ the n = 1 term dominates. Its exponent x + π²τ/x² has its minimum 3a/2 at x = a, with second derivative 3/a there. The Gaussian integral around the minimum gives

S → (8/π²) a √(2πa/3) exp(−3a/2) = 16 √(τ/(3π)) exp(−3a/2).

The prefactor adds a logarithm to −ln S. Divided by a, it vanishes as τ → ∞, in agreement with the leading law.

Eliminating the intrinsic decay

Let y = −ln P, F(τ) = −ln S(τ) and r = t₁/t₃. The two readings obey

y₁ = k₀t₁ + F(qt₁)
y₃ = k₀t₃ + F(qt₃).

I subtract r times the second from the first:

y₁ − r y₃ = F(qt₁) − r F(qt₃).   (A)

The left side is 1.630. The right side contains q alone.

Can two values of q satisfy (A)? S is a mixture of decaying exponentials with positive weights. For such a mixture the second derivative of ln S is the variance of the decay rates among the survivors, which is positive. Hence F′ decreases with τ. The derivative of the right side of (A) with respect to q is t₁[F′(qt₁) − F′(qt₃)], which is positive because t₁ < t₃. A root of (A) is therefore unique.

First attempt: the leading law alone

With F = 3a/2, equation (A) can be solved by hand:

2π²qt₁ = { (2/3)(y₁ − r y₃) / [1 − r^(2/3)] }³.

This gives q = 5430 s⁻¹. I keep the number for comparison and solve (A) again with the full S.

Second attempt: the full curve

I evaluate the integral by the trapezoidal rule with step 1/2 up to x = 40 and keep n = 1, 3, 5. The root of (A) is

qt₁ = 0.999, so q = 4.99 × 10⁴ s⁻¹.

This is 9.2 times the value from the first attempt. The cause shows at the first delay: with this q the leading exponent 3a/2 is 4.05, while the full −ln S is 2.07. The logarithm and the remaining corrections are too large to drop at t₁, and the inversion passes their omission on to q.

The third reading now gives the intrinsic rate:

k₀ = [y₃ − F(qt₃)]/t₃ = 2530 s⁻¹, a lifetime 1/k₀ of 395 µs.

The Cu fraction turns q into the hop rate:

Γ = q/c² = 2.00 × 10¹¹ s⁻¹ to each neighbour.

At t₃ the void argument puts the best gap at a = 6.81 times the mean gap, or 1.36 × 10⁴ sites.

How the errors carry through

A small relative error δP/P shifts y by −δP/P, so the standard errors of y₁ and y₃ are the relative errors ε₁ and ε₃ of the readings. Define the logarithmic slope G = τF′(τ) at the two delays:

G₁ = 0.958, G₃ = 2.95.

Varying (A) gives

δ(ln q) = (δy₁ − r δy₃)/Δ, with Δ = G₁ − rG₃ = 0.774.

Since rqt₃ = qt₁, Δ equals qt₁[F′(qt₁) − F′(qt₃)], so it is positive by the argument above. For the intrinsic decay, k₀t₃ = y₃ − F(qt₃) gives δ(k₀t₃) = δy₃ − G₃ δ(ln q). Inserting δ(ln q) and collecting terms,

δ(k₀t₃) = (G₁ δy₃ − G₃ δy₁)/Δ.

With independent readings the standard errors are

σ(ln q) = √(ε₁² + r²ε₃²)/Δ = 2.6 %
σ(k₀) = √(G₁²ε₃² + G₃²ε₁²)/(Δt₃) = 310 s⁻¹, or 12 % of k₀.

The first delay governs q, because the error of the third enters with the factor r. The errors of q and k₀ are anticorrelated: a larger y₁ raises q and lowers k₀, and a larger y₃ does the reverse.

For the hop rate the Cu analysis enters squared:

σ(ln Γ) = √[σ(ln q)² + 4(σ_c/c)²] = 8.4 %.

The Cu term contributes 8.0 % by itself, more than twice the contribution of the emission. To sharpen Γ I should improve the Cu analysis first.

The reading I kept back

The inferred q and k₀ predict P₂ = 0.0169 at the second delay, against the reading 0.0166. The prediction has errors of its own, since it rests on y₁ and y₃. With G₂ the slope at t₂ and r₂ = t₂/t₃,

δy₂(predicted) = [(G₂ − r₂G₃) δy₁ + (r₂G₁ − rG₂) δy₃]/Δ.

Combining this with the error of P₂ itself, I expect a difference in y₂ of standard size 0.033. The difference found is 0.019, which is within it. The third point agrees with the model.

Could the traps be the movers?

I also try the opposite picture: the exciton stands still and traps of density ρ diffuse independently with coefficient D. A trap starting at distance x has reached the exciton by time t with probability erfc[x/√(4Dt)]. Counting both sides, the mean number of arrivals is

2ρ ∫₀^∞ erfc[x/√(4Dt)] dx = 4ρ√(Dt/π).

The arrivals are Poisson-distributed, so this number is −ln S for the static target. The readings would then obey y = kt + B√t with B = 4ρ√(D/π). With s = √(t₃/t₁), eliminating B gives

k = (y₃ − s y₁)/[t₁ s(s − 1)] = −2630 s⁻¹,

with standard error √(ε₃² + s²ε₁²)/[t₁ s(s − 1)] = 390 s⁻¹.

An intrinsic decay rate cannot be negative, and this one lies more than five standard errors below zero. I reject the static target among mobile traps for these data.

Result

Under the stated premises, the made-up readings give

Γ = 2.00 × 10¹¹ s⁻¹ with a standard error of 8.4 %
k₀ = 2530 s⁻¹ with a standard error of 12 %.